**Band-filling correction of a shallow donor: a self-consistent supercell test**

The program tests whether the total energy of a neutral shallow-donor cell, minus S = Σ w f (e − e_C) and minus the donor image energy, equals the energy of an isolated ionised donor plus an electron at the host band minimum. Here w are k-point weights, f occupations from 0 to 2, e band energies and e_C the aligned band minimum; B is the part of S from states above e_C, and the band-filling correction is −B. The model is an effective-mass electron with a screened point donor, a Gaussian central-cell attraction and a Hartree field, in a 1.1 nm cubic cell. The program asserts that raw energies on five k meshes differ by more than 0.5 eV while every corrected energy lies within 10 meV of zero, and that each remainder equals minus the Hartree energy of the density modulation. It also asserts the occupation derivative by finite differences, the irreducible weights against an unreduced mesh, the alignment shift read from the real-space potential, and the change of B with cell size. On the 4×4×4 mesh the output gives B = 0.535 eV, an image energy of −0.232 eV and a remainder of −0.7 meV. The largest remainder, −5.0 meV, occurs on the unshifted 2×2×2 mesh. The closing estimates of non-parabolicity, mass, screening, temperature and exchange are printed as sizes and are not asserted.

## Numerical check

```python
"""
Band-filling correction of a neutral shallow donor in a periodic supercell.
Result under test: the total energy of the cell, minus
    S = sum_k w_k sum_n f_nk (e_nk - eC_aligned),
minus the donor image energy, is the energy of an isolated ionised donor plus
one electron at the host band minimum (zero here), up to a small remainder.
B is the part of S from states above eC_aligned; the correction is -B.
w: k weights (sum 1), f: occupations (0..2), e: band energies.
Model: effective-mass electron, screened point donor, Gaussian central-cell
attraction, self-consistent Hartree field. The average potential is set to
zero, as in plane-wave codes. Energies in eV, lengths in nm.
"""
import itertools
from collections import Counter
from types import SimpleNamespace
import numpy as np
from scipy import constants as C
from scipy.linalg import eigh
from scipy.special import erfc

MASS, EPS, CELL = 0.3, 8.0, 1.1
DEPTH, WIDTH = 2.0, 0.12
KIN = C.hbar**2 / (2 * MASS * C.m_e) / C.e * 1e18
E2 = C.e / (4 * np.pi * C.epsilon_0) * 1e9
KB = C.k / C.e
NBANDS = 6


def madelung(eta):
    """Ewald constant of a unit point charge in a cubic cell with background."""
    v = np.array([p for p in itertools.product(range(-6, 7), repeat=3) if any(p)])
    r = np.sqrt((v**2).sum(1))
    g2 = (2 * np.pi * r)**2
    phi = (erfc(eta * r) / r).sum()
    phi += (4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2))).sum()
    return -(phi - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


ALPHA = madelung(2.0)
assert abs(ALPHA - madelung(2.6)) < 1e-9


def k_mesh(n, shift=0.0, reduce=True):
    """k points in units of 2 pi / L, with weights."""
    x = (np.arange(n) + shift) / n
    x = x - np.ceil(x - 0.5 - 1e-12)
    points = [tuple(np.round(p, 12)) for p in itertools.product(x, repeat=3)]
    if reduce:
        points = [tuple(sorted(abs(c) for c in p)) for p in points]
    count = Counter(points)
    keys = sorted(count)
    return np.array(keys), np.array([count[q] for q in keys]) / n**3


def plane_waves(k, radius):
    r = range(-int(radius) - 1, int(radius) + 2)
    n = np.array(list(itertools.product(r, repeat=3)))
    return n[((n + k)**2).sum(1) <= radius**2 + 1e-9]


def fill(e, w, number):
    """Fill lowest levels; degenerate levels share; capacity 2*number."""
    flat = e.ravel()
    weight = np.repeat(w, e.shape[1])
    order = np.argsort(flat)
    f = np.zeros(flat.size)
    left, i = number, 0
    while left > 1e-12:
        j = i
        while j < flat.size and flat[order[j]] - flat[order[i]] < 1e-6:
            j += 1
        shell = order[i:j]
        total = weight[shell].sum()
        f[shell] = min(2 * number, left / total)
        left -= f[shell[0]] * total
        i = j
    return f.reshape(e.shape)


def cubic_average(a):
    """Average a real-space grid function over the 48 cubic operations."""
    for axis in range(3):
        a = 0.5 * (a + np.roll(np.flip(a, axis), 1, axis))
    return sum(a.transpose(p) for p in itertools.permutations(range(3))) / 6


def solve(n=4, shift=0.0, L=CELL, eps=EPS, number=1.0, radius=4,
          reduce=True, fixed=None):
    ks, w = k_mesh(n, shift, reduce)
    ng = 4 * radius + 4
    m = np.fft.fftfreq(ng) * ng
    g2 = (2 * np.pi / L)**2 * (m[:, None, None]**2 + m[None, :, None]**2
                               + m[None, None, :]**2)
    g2[0, 0, 0] = 1.0
    coul = 4 * np.pi * E2 / (eps * g2 * L**3)
    coul[0, 0, 0] = 0.0
    g2[0, 0, 0] = 0.0
    short = -DEPTH * (2 * np.pi * WIDTH**2)**1.5 * np.exp(-g2 * WIDTH**2 / 2) / L**3
    ubar = short[0, 0, 0]
    short[0, 0, 0] = 0.0
    setup = []
    for k in ks:
        pw = plane_waves(k, radius)
        d = (pw[:, None, :] - pw[None, :, :]) % ng
        index = (d[..., 0] * ng + d[..., 1]) * ng + d[..., 2]
        kin = KIN * (2 * np.pi / L)**2 * ((pw + k)**2).sum(1)
        setup.append((pw % ng, index, kin))
    vh = np.zeros_like(coul)
    for _ in range(60):
        v = (short - coul + vh).ravel()
        e = np.zeros((len(ks), NBANDS))
        vec = []
        for i, (_, index, kin) in enumerate(setup):
            h = v[index]
            h[np.diag_indices(len(kin))] += kin
            e[i], c = eigh(h, subset_by_index=[0, NBANDS - 1])
            vec.append(c)
        f = fill(e, w, number) if fixed is None else fixed
        dens = np.zeros((ng, ng, ng))
        kinetic = 0.0
        for i, (pos, _, kin) in enumerate(setup):
            for b in np.nonzero(f[i])[0]:
                c = vec[i][:, b]
                grid = np.zeros((ng, ng, ng))
                grid[pos[:, 0], pos[:, 1], pos[:, 2]] = c
                dens += w[i] * f[i, b] * abs(np.fft.ifftn(grid) * ng**3)**2
                kinetic += w[i] * f[i, b] * (c**2 * kin).sum()
        if reduce:
            dens = cubic_average(dens)
        rho = np.fft.fftn(dens).real / ng**3
        new = coul * rho
        change = abs(new - vh).max()
        vh = new
        if change < 1e-10:
            break
    assert change < 1e-10, "self-consistency not reached"
    hartree = 0.5 * (vh * rho).sum()
    image = -ALPHA * E2 / (2 * eps * L)
    total = (kinetic + ((short - coul) * rho).sum() + ubar * number
             + hartree + image)
    # alignment: potential at the cell corner, farthest from the donor
    vtot = v.reshape(ng, ng, ng)
    far = (ng // 2,) * 3
    dv = (np.fft.ifftn(vtot - (vh - coul)).real * ng**3)[far]
    dv_point = (np.fft.ifftn(vtot + coul).real * ng**3)[far]
    wf = w[:, None] * f
    signed = (wf * (e - dv)).sum()
    above = (wf * np.maximum(e - dv, 0)).sum()
    return SimpleNamespace(ks=ks, w=w, e=e, f=f, wf=wf, total=total, S=signed,
                           B=above, D=above - signed, dv=dv, dv_point=dv_point,
                           ubar=ubar, hartree=hartree, image=image,
                           kinetic=kinetic, rest=total - signed - image)


def donor_band(L, radius=6):
    """Lowest energy at zone centre and face centre for the bare donor lattice."""
    out = []
    for k in (np.zeros(3), np.array([0.5, 0, 0])):
        pw = plane_waves(k, radius)
        d2 = ((pw[:, None, :] - pw[None, :, :])**2).sum(-1).astype(float)
        np.fill_diagonal(d2, 1.0)
        h = -4 * np.pi * E2 / (EPS * L**3 * (2 * np.pi / L)**2 * d2)
        np.fill_diagonal(h, KIN * (2 * np.pi / L)**2 * ((pw + k)**2).sum(1))
        out.append(eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0])
    return out[0], (out[1] - out[0]) / (KIN * (np.pi / L)**2)


# Why a band forms: orbit larger than the cell
bohr = 2 * KIN * EPS / E2
rydberg = E2 / (2 * EPS * bohr)
_, width_small = donor_band(CELL)
big = 10 * bohr
e_big, width_big = donor_band(big)
binding_big = ALPHA * E2 / (EPS * big) - e_big
assert width_small > 0.8 and width_big < 0.35
# finite cutoff at the Coulomb cusp costs several per cent of the binding
assert abs(binding_big / rydberg - 1) < 0.12

# Same donor on five k meshes
runs = {"Gamma only": solve(1), "2x2x2": solve(2), "3x3x3": solve(3),
        "4x4x4": solve(4), "2x2x2 shifted": solve(2, 0.5)}
main = runs["4x4x4"]
raw = [r.total for r in runs.values()]
rests = [r.rest for r in runs.values()]
assert max(raw) - min(raw) > 0.5
assert max(abs(x) for x in rests) < 0.01
for r in runs.values():
    assert abs(r.wf.sum() - 1) < 1e-10
    assert abs(r.rest + r.hartree) < 1e-6
    assert abs(r.dv + r.ubar) < 1e-6
no_align = main.total - (main.wf * main.e).sum() - main.image
assert abs(no_align) > 5 * abs(main.rest)

# Irreducible weights against the unreduced mesh
two = runs["2x2x2"]
full = solve(2, reduce=False)
assert abs(full.total - two.total) < 1e-6 and abs(full.B - two.B) < 1e-6

# Occupation derivative: move charge from zone face to zone centre
step = 0.01
moved = []
for sign in (1, -1):
    occ = two.f.copy()
    occ[0, 0] += sign * step / two.w[0]
    occ[1, 0] -= sign * step / two.w[1]
    moved.append(solve(2, fixed=occ).total)
slope = (moved[0] - moved[1]) / (2 * step)
level_gap = two.e[0, 0] - two.e[1, 0]
assert abs(slope - level_gap) < 1e-4

# Removal of the whole electron: end-point and half-filled estimates
half = solve(2, number=0.5)
removal = two.total - two.image
end_error = (two.wf * two.e).sum() + two.ubar - removal
half_error = (half.wf * half.e).sum() / 0.5 + half.ubar - removal
assert abs(half_error) < 0.3 * abs(end_error)

# Size scaling, free-electron limit, basis convergence
double = solve(3, L=2 * CELL)
ratio = runs["3x3x3"].B / double.B
assert 3.4 < ratio < 4.6 and abs(double.rest) < 0.02
fermi = KIN * (3 * np.pi**2 / CELL**3)**(2 / 3)
assert abs(main.kinetic / (0.6 * fermi) - 1) < 0.06
fine = solve(4, radius=5)
assert abs(fine.B - main.B) < 0.005

# Sizes of neglected effects
gap = 3.4
kane = (1 - MASS)**2 / gap
above_bottom = main.e - main.e[0, 0]
bent = (-1 + np.sqrt(1 + 4 * kane * above_bottom)) / (2 * kane)
nonparabolic = (main.wf * (bent - above_bottom)).sum()
clamped = solve(3, eps=4.0)
valence = 8 / 0.024
exchange = -E2 * (3 * valence / np.pi)**(1 / 3) / (3 * valence) / (2 * CELL**3)

print(f"Input: mass {MASS} m0, dielectric constant {EPS}, cell edge {CELL} nm")
print(f"Input: central-cell depth {DEPTH} eV, Gaussian width {WIDTH} nm")
print(f"Donor Bohr radius {bohr:.3f} nm; binding energy {rydberg*1e3:.1f} meV")
print(f"Electron density, one per cell: {1e21/CELL**3:.2e} cm^-3")
print(f"Band width / free width, {CELL} nm cell: {width_small:.3f}")
print(f"Band width / free width, {big:.1f} nm cell, unconverged basis: {width_big:.3f}")
print(f"Binding found in {big:.1f} nm cell, unconverged basis: {binding_big*1e3:.1f} meV")
print("4x4x4 mesh, occupied states (k in 2pi/L; e from aligned minimum):")
print("  k                  weight    band  f       e (eV)   w*f*e (eV)")
for i, b in zip(*np.nonzero(main.f)):
    k = " ".join(f"{x:.2f}" for x in main.ks[i])
    ee = main.e[i, b] - main.dv
    print(f"  {k}     {main.w[i]:.6f}  {b+1}     {main.f[i,b]:.4f}"
          f"  {ee:8.4f}  {main.wf[i,b]*ee:8.4f}")
print(f"Filling energy B: {main.B:.4f} eV; correction -B: {-main.B:.4f} eV")
print(f"Part below minimum D: {main.D*1e3:.2f} meV; signed S: {main.S:.4f} eV")
print(f"Alignment shift dV: {main.dv*1e3:.2f} meV")
print(f"Average short-range potential: {main.ubar*1e3:.2f} meV")
print(f"Madelung constant {ALPHA:.6f}; image energy {main.image:.4f} eV")
print("Mesh: E raw, B, S, E-S-image (eV); zero = ionised donor + electron")
for name, r in runs.items():
    print(f"  {name:14s} {r.total:8.4f} {r.B:8.4f} {r.S:8.4f} {r.rest:9.5f}")
print(f"Energy after -B only, 4x4x4: {main.total-main.B:.4f} eV")
print(f"Gamma only, E-B-image: {raw[0]-runs['Gamma only'].B-main.image:.4f} eV")
print(f"Hartree energy of non-uniform density, 4x4x4: {main.hartree*1e3:.3f} meV")
print(f"Remainder if alignment is omitted, 4x4x4: {no_align*1e3:.2f} meV")
print(f"Occupation slope {slope:.6f} eV; level difference {level_gap:.6f} eV")
print(f"Removal energy, 2x2x2: {removal:.5f} eV")
print(f"  error, full occupation {end_error*1e3:.4f} meV; half {half_error*1e3:.4f} meV")
print(f"Fermi energy {fermi:.4f} eV; 3/5 of it {0.6*fermi:.4f} eV")
print(f"Mean kinetic energy, 4x4x4: {main.kinetic:.4f} eV")
print(f"B in {2*CELL:.1f} nm cell, 3x3x3: {double.B:.4f} eV; ratio {ratio:.3f}")
print(f"  remainder in that cell: {double.rest*1e3:.3f} meV")
print(f"Shift of B with larger basis: {(fine.B-main.B)*1e3:.4f} meV")
print(f"Concentration factor exp(B/kT), 1000 K: {np.exp(main.B/(KB*1000)):.0f}")
print("Neglected effects, estimates:")
print(f"  non-parabolic band (gap {gap} eV): {nonparabolic*1e3:.1f} meV in B at fixed orbitals")
print(f"  10 % lighter mass: {0.6*fermi*(1/0.9-1)*1e3:.1f} meV in B for free electrons")
print(f"  clamped ions (constant 4): image energy {clamped.image:.4f} eV,")
print(f"    remainder {clamped.rest*1e3:.3f} meV (3x3x3)")
print(f"  thermal kinetic energy 3kT/2, 300 K: {1.5*KB*300*1e3:.1f} meV")
print(f"  semilocal exchange, half level shift: {exchange*1e3:.2f} meV")
print(f"  point-donor alignment model: dV changes {(main.dv_point-main.dv)*1e3:.2f} meV")
print("success")
```

It prints:

```
Input: mass 0.3 m0, dielectric constant 8.0, cell edge 1.1 nm
Input: central-cell depth 2.0 eV, Gaussian width 0.12 nm
Donor Bohr radius 1.411 nm; binding energy 63.8 meV
Electron density, one per cell: 7.51e+20 cm^-3
Band width / free width, 1.1 nm cell: 0.947
Band width / free width, 14.1 nm cell, unconverged basis: 0.047
Binding found in 14.1 nm cell, unconverged basis: 62.5 meV
4x4x4 mesh, occupied states (k in 2pi/L; e from aligned minimum):
  k                  weight    band  f       e (eV)   w*f*e (eV)
  0.00 0.00 0.00     0.015625  1     2.0000   -0.0598   -0.0019
  0.00 0.00 0.25     0.093750  1     2.0000    0.1974    0.0370
  0.00 0.00 0.50     0.046875  1     2.0000    0.8816    0.0826
  0.00 0.00 0.50     0.046875  2     1.3333    1.0744    0.0671
  0.00 0.25 0.25     0.187500  1     2.0000    0.4544    0.1704
  0.25 0.25 0.25     0.125000  1     2.0000    0.7113    0.1778
Filling energy B: 0.5351 eV; correction -B: -0.5351 eV
Part below minimum D: 1.87 meV; signed S: 0.5332 eV
Alignment shift dV: 40.89 meV
Average short-range potential: -40.89 meV
Madelung constant 2.837297; image energy -0.2321 eV
Mesh: E raw, B, S, E-S-image (eV); zero = ionised donor + electron
  Gamma only      -0.2926   0.0000  -0.0600  -0.00041
  2x2x2            0.4156   0.6673   0.6528  -0.00504
  3x3x3            0.3492   0.5866   0.5822  -0.00079
  4x4x4            0.3004   0.5351   0.5332  -0.00066
  2x2x2 shifted    0.4785   0.7114   0.7114  -0.00076
Energy after -B only, 4x4x4: -0.2347 eV
Gamma only, E-B-image: -0.0604 eV
Hartree energy of non-uniform density, 4x4x4: 0.663 meV
Remainder if alignment is omitted, 4x4x4: -41.56 meV
Occupation slope -0.947787 eV; level difference -0.947787 eV
Removal energy, 2x2x2: 0.64772 eV
  error, full occupation 5.0435 meV; half 0.0336 meV
Fermi energy 1.0045 eV; 3/5 of it 0.6027 eV
Mean kinetic energy, 4x4x4: 0.6261 eV
B in 2.2 nm cell, 3x3x3: 0.1437 eV; ratio 4.082
  remainder in that cell: -1.017 meV
Shift of B with larger basis: -0.0704 meV
Concentration factor exp(B/kT), 1000 K: 497
Neglected effects, estimates:
  non-parabolic band (gap 3.4 eV): -50.2 meV in B at fixed orbitals
  10 % lighter mass: 67.0 meV in B for free electrons
  clamped ions (constant 4): image energy -0.4643 eV,
    remainder -4.833 meV (3x3x3)
  thermal kinetic energy 3kT/2, 300 K: 38.8 meV
  semilocal exchange, half level shift: -3.69 meV
  point-donor alignment model: dV changes -13.99 meV
success
```
